# Two Bloch conditions for many electrons in a simulation cell

One electron in a periodic potential carries one Bloch label. Interacting electrons in a periodically repeated simulation cell carry two: $k_s$, from moving one electron by a supercell vector, and $k_p$, from moving all electrons together by a primitive vector. This guide derives both, finds the relation between them, and evaluates $k_p$ for a filled band. At each **Predict** prompt, cover the lines below it and answer first.

## 1. Premises and conventions

A straight chain of fixed nuclei lies along the unit vector $\mathbf e$, with one nucleus per primitive cell of length $a$. The simulation cell, or supercell, holds $N\ge 2$ primitive cells and has length $L=Na$. It contains $N_e$ electrons at positions $\mathbf r_1,\dots,\mathbf r_{N_e}$, and $z_i=\mathbf e\cdot\mathbf r_i$.

All electrons have the same spin state. The common spin factor is symmetric, so the spatial function $\Psi$ must be antisymmetric. This is the meaning of "spinless" below.

The Hamiltonian is

$$
H=\sum_{i=1}^{N_e}\left[-\frac{\hbar^2}{2m_e}\nabla_i^2+U(\mathbf r_i)\right]+\sum_{i<j}v(\mathbf r_i-\mathbf r_j),
\tag{1}
$$

with the premises

$$
U(\mathbf r+a\mathbf e)=U(\mathbf r),\qquad v(\mathbf r+L\mathbf e)=v(\mathbf r),\qquad v(-\mathbf r)=v(\mathbf r).
\tag{2}
$$

The interaction $v$ has the period $L$ of the supercell and does not have the shorter period $a$.

Two kinds of translation are needed. Both act by shifting arguments forward:

$$
(t_i\Psi)(\dots,\mathbf r_i,\dots)=\Psi(\dots,\mathbf r_i+L\mathbf e,\dots),
$$

$$
(T\Psi)(\mathbf r_1,\dots,\mathbf r_{N_e})=\Psi(\mathbf r_1+a\mathbf e,\dots,\mathbf r_{N_e}+a\mathbf e).
$$

With this convention a plane wave $e^{ikz}$ acquires the factor $e^{+ika}$ under a shift by $a$.

## 2. Which translations leave $H$ unchanged?

> **Predict.** Consider three moves: one electron by $L$, one electron by $a$, all electrons by $a$. Which of them are symmetries of $H$?

A constant shift does not change derivatives, so the kinetic energy is invariant under all three moves. The potential terms decide.

**One electron by $L$.** Since $L=Na$, applying the first relation in (2) $N$ times gives $U(\mathbf r_i+L\mathbf e)=U(\mathbf r_i)$. Each separation involving electron $i$ changes by $+L\mathbf e$ or $-L\mathbf e$, and $v$ is periodic under both. Hence $[H,t_i]=0$ for every $i$.

**One electron by $a$.** The term $U$ is unchanged, but separations from the other electrons change by $\pm a\mathbf e$. Since $a$ is not a period of $v$, this move is not a symmetry when $N_e\ge2$.

**All electrons by $a$.** Each $U(\mathbf r_i)$ is unchanged, and every separation $\mathbf r_i-\mathbf r_j$ is unchanged. Hence $[H,T]=0$.

The interaction has therefore removed the one-electron primitive translation and left two symmetries:

$$
[H,t_i]=0,\qquad [H,T]=0.
\tag{3}
$$

Translations by constant vectors also commute with one another, so $[t_i,t_j]=0$ and $[T,t_i]=0$.

## 3. The first condition: one electron, one supercell vector

Let $\Psi$ be a nonzero, bounded, antisymmetric function that is an eigenfunction of every $t_i$, with $t_i\Psi=\lambda_i\Psi$.

> **Predict.** Can two electrons have different eigenvalues $\lambda_i$ and $\lambda_j$?

Let $P_{ij}$ exchange electrons $i$ and $j$, so that $P_{ij}\Psi=-\Psi$. Exchanging the electrons also exchanges the one that is shifted: $P_{ij}t_i=t_jP_{ij}$. Apply each side to $\Psi$:

$$
P_{ij}t_i\Psi=\lambda_iP_{ij}\Psi=-\lambda_i\Psi,
\qquad
t_jP_{ij}\Psi=-t_j\Psi=-\lambda_j\Psi .
$$

The left-hand sides are equal and $\Psi\neq0$, so $\lambda_i=\lambda_j$. All electrons share one eigenvalue $\lambda$.

After $n$ shifts, $|\Psi|$ is multiplied by $|\lambda|^n$, where $n$ may be positive or negative. Boundedness then requires $|\lambda|=1$, so $\lambda=e^{ik_sL}$ with real $k_s$. The first Bloch condition is

$$
\boxed{\Psi(\dots,\mathbf r_i+L\mathbf e,\dots)=e^{ik_sL}\,\Psi(\dots,\mathbf r_i,\dots)\quad\text{for every } i.}
\tag{4}
$$

The label $k_s$ is defined modulo $2\pi/L$, because adding $2\pi/L$ leaves the phase unchanged.

Choosing $k_s$ chooses a boundary condition. Let $\mathcal H_{k_s}$ be the space of antisymmetric functions that obey (4) and are square-integrable over one supercell length in each $z_i$ and over the transverse coordinates. Because $H$ commutes with every $t_i$ and, by the evenness of $v$, with every exchange, it preserves both (4) and antisymmetry. The eigenvalue problem can therefore be posed separately for each $k_s$.

## 4. The second condition: all electrons, one primitive vector

Now fix $k_s$. The operator $T$ commutes with every $t_i$ and treats all electrons alike, so it also maps $\mathcal H_{k_s}$ into itself.

It is unitary there. For $\Phi$ and $\Psi$ in $\mathcal H_{k_s}$, the phases from (4) cancel in $\Phi^*\Psi$, so this product has period $L$ in each $z_i$. Shifting the integration interval by $a$ leaves its integral unchanged:

$$
\langle T\Phi|T\Psi\rangle=\langle\Phi|\Psi\rangle .
\tag{5}
$$

The inverse of $T$, the backward shift, also maps the space into itself, which completes the proof of unitarity.

> **Predict.** Apply $T$ exactly $N$ times. What does the result do to a function in $\mathcal H_{k_s}$?

Every electron has moved by $Na=L$. Each of the $N_e$ electrons contributes one factor from (4), so

$$
T^N=t_1t_2\cdots t_{N_e}=e^{iN_ek_sL}\quad\text{on }\mathcal H_{k_s}.
\tag{6}
$$

If $T\Psi=\tau\Psi$, then $\tau^N=e^{iN_ek_sL}$. The $N$ solutions are

$$
\tau_n=e^{ik_p^{(n)}a},\qquad
k_p^{(n)}=N_ek_s+\frac{2\pi n}{L},\qquad n=0,1,\dots,N-1 .
\tag{7}
$$

The label $k_p$ is defined modulo $2\pi/a$. Equation (7) shows that the two labels are linked: once $k_s$ and $N_e$ are fixed, $k_p$ has $N$ possible values.

### Can energy eigenstates be given this label?

Commutation alone does not make every energy eigenstate an eigenstate of $T$, because degenerate states may be mixed. The following operators separate them:

$$
\Pi_n=\frac1N\sum_{j=0}^{N-1}\tau_n^{-j}T^j .
\tag{8}
$$

> **Predict.** What happens to $\Pi_n$ when it is multiplied by $T$?

Raise the summation index by one:

$$
T\Pi_n=\frac1N\sum_{j=0}^{N-1}\tau_n^{-j}T^{j+1}
=\tau_n\,\frac1N\sum_{j=1}^{N}\tau_n^{-j}T^{j}
=\tau_n\Pi_n .
$$

The last equality holds because the $j=N$ term is $\tau_n^{-N}T^N=1$ by (6) and (7), which equals the missing $j=0$ term. Thus $\Pi_n\Psi$ is either zero or an eigenfunction of $T$ with eigenvalue $\tau_n$.

The operators also add to the identity. By (7),

$$
\sum_{n=0}^{N-1}\tau_n^{-j}=e^{-ijN_ek_sa}\sum_{n=0}^{N-1}e^{-2\pi i nj/N},
$$

which is $N$ for $j=0$ and zero for $j=1,\dots,N-1$, by the finite geometric series. Hence $\sum_n\Pi_n=1$.

Finally, $[H,\Pi_n]=0$ because $\Pi_n$ is built from powers of $T$. If $H\Psi=E\Psi$, then $\Psi=\sum_n\Pi_n\Psi$, and each nonzero part has the same energy $E$. A set of energy eigenstates can therefore be chosen to satisfy the second Bloch condition,

$$
\boxed{\Psi(\mathbf r_1+a\mathbf e,\dots,\mathbf r_{N_e}+a\mathbf e)=e^{ik_pa}\,\Psi(\mathbf r_1,\dots,\mathbf r_{N_e}).}
\tag{9}
$$

### The same conditions as Bloch forms

Conditions (4) and (9) are equivalent to two factorizations of the same function:

$$
\Psi=e^{ik_s\sum_i z_i}\,A,\qquad
\Psi=e^{ik_p\frac1{N_e}\sum_i z_i}\,B .
\tag{10}
$$

Moving one electron by $L$ multiplies the first exponential by $e^{ik_sL}$, so $A$ is unchanged by that move. Moving all electrons by $a$ increases their mean coordinate by $a$ and multiplies the second exponential by $e^{ik_pa}$, so $B$ is unchanged by that move.

## 5. The label of a determinant

Take one-electron Bloch orbitals with

$$
\varphi_j(\mathbf r+a\mathbf e)=e^{ik_ja}\varphi_j(\mathbf r).
$$

> **Predict.** Which $k_j$ are allowed if a determinant of these orbitals is to obey (4)?

Shifting one electron by $L$ multiplies $\varphi_j$ by $e^{ik_jL}$. If every occupied orbital has $e^{ik_jL}=e^{ik_sL}$, the determinant obeys (4). This requires

$$
k_j=k_s+\frac{2\pi m_j}{L},\qquad m_j\ \text{integer}.
\tag{11}
$$

Changing $m_j$ by $N$ changes $k_j$ by $2\pi/a$, which leaves its primitive-translation phase unchanged. There are thus $N$ distinct wavevectors.

Form the determinant

$$
D=\frac1{\sqrt{N_e!}}\det\big[\varphi_j(\mathbf r_i)\big],
$$

with electrons labelling rows and orbitals labelling columns. Under $T$, every entry of column $j$ gains the same factor $e^{ik_ja}$. A determinant is linear in each column, so these factors come out as a product:

$$
TD=\left(\prod_{j=1}^{N_e}e^{ik_ja}\right)D
=e^{ia\sum_jk_j}D .
$$

Therefore

$$
\boxed{k_p=\sum_{j\ \mathrm{occupied}}k_j\pmod{2\pi/a}.}
\tag{12}
$$

Inserting (11) gives $k_p=N_ek_s+(2\pi/L)\sum_jm_j$, in agreement with (7).

The determinant need not be an eigenfunction of the interacting $H$. Its label still restricts its overlaps. If $T\Psi=\tau\Psi$ and $TD=\tau_DD$, then (5) gives

$$
\langle D|\Psi\rangle=\langle TD|T\Psi\rangle=\tau_D^*\tau\,\langle D|\Psi\rangle .
$$

Both eigenvalues have modulus one. If they differ, $\tau_D^*\tau\ne1$, and the overlap must vanish.

## 6. One filled band

A filled spinless band contains one orbital at each of the $N$ wavevectors, so $N_e=N$. Choose the representatives $m=0,1,\dots,N-1$.

> **Predict.** At $k_s=0$, do the occupied wavevectors add to zero modulo $2\pi/a$?

Carry out the sum before deciding:

$$
a\sum_{m=0}^{N-1}\left(k_s+\frac{2\pi m}{L}\right)
=Nk_sa+\frac{2\pi}{N}\,\frac{N(N-1)}2
=k_sL+\pi(N-1).
$$

Exponentiation gives

$$
\boxed{\tau_{\mathrm{filled}}=(-1)^{N-1}e^{ik_sL}.}
\tag{13}
$$

At $k_s=0$ this becomes $(-1)^{N-1}$. For odd $N$, $k_p=0$. For even $N$, $k_p=\pi/a$. In the even case the points $k$ and $-k$ cancel in pairs except at $k=0$ and at the zone boundary, and the boundary point leaves $\pi/a$.

### A check with Wannier functions

The same sign can be found without adding wavevectors. Define

$$
w_l=\frac1{\sqrt N}\sum_k e^{-ikla}\varphi_k,\qquad l=0,\dots,N-1 .
$$

This is a unitary change of the occupied orbitals, so it changes their determinant by a constant nonzero factor and leaves its eigenvalue under $T$ unchanged.

> **Predict.** What does a shift by $a$ do to this set of functions?

Using the Bloch phase of each $\varphi_k$,

$$
w_l(\mathbf r+a\mathbf e)=w_{l-1}(\mathbf r)\quad(l\ge1),
\qquad
w_0(\mathbf r+a\mathbf e)=e^{ik_sL}w_{N-1}(\mathbf r).
$$

The second relation follows because $e^{-ik(N-1)a}=e^{-ik_sL}e^{ika}$ for every allowed $k$.

The shift is a cyclic permutation of $N$ functions, with one boundary phase $e^{ik_sL}$. A cycle of length $N$ is a product of $N-1$ exchanges, and each exchange reverses the sign of a determinant. The total factor is $(-1)^{N-1}e^{ik_sL}$, which reproduces (13).

## 7. Numerical illustration: hydrogen chains with $N=8$ and $N=10$

Consider model hydrogen chains in which all electrons have the same spin. Each atom supplies one electron, and the determinant fills one band. The nuclei have an assumed spacing $a=$ 1.0 Å. Set $k_s=0$.

> **Predict.** The two cells have different wavevector grids. Will their filled-band determinants have different values of $k_p$?

Equation (12) gives the unreduced sum $\sum k=\pi(N-1)/a$ for $m=0,\dots,N-1$. Subtracting whole multiples of $2\pi/a$ then gives $k_p$:

| Quantity | $N=8$ | $N=10$ |
|---|---:|---:|
| Cell length $L$ (Å) | 8.00 | 10.0 |
| Grid spacing $2\pi/L$ (Å⁻¹) | 0.785 | 0.628 |
| Sum of occupied $k$ (Å⁻¹) | 22.0 | 28.3 |
| Multiples of $2\pi/a$ subtracted | 3 | 4 |
| Reduced $k_p$ (Å⁻¹) | 3.14 | 3.14 |
| Eigenvalue of $T$ | $-1$ | $-1$ |

The grids and the unreduced sums differ, but both determinants have $k_p=\pi/a$, because both values of $N$ are even. Moving all electrons by one atomic spacing reverses the sign of either determinant. By the overlap rule of Section 5, each is orthogonal to every interacting state with $k_p=0$ in the same cell and at the same $k_s$.